# Reading the critical cluster size from the nucleation rate

The steady rate $J$ at which metal clusters nucleate on an electrode depends on the cathodic overpotential $\eta$. For attachment by charge transfer with coefficient $\beta$, its logarithmic slope is

$$\frac{d\ln J}{d\eta}=\frac{ze}{k_BT}\left(\langle N\rangle+\beta\right),$$

where $\langle N\rangle$ is a weighted mean of cluster sizes. Where one size $N_c$ carries nearly all the weight, $\langle N\rangle$ is close to the integer $N_c$, and $\ln J$ follows a straight segment. The problems below derive this, find the corners between segments, and apply the result to copper on a ruthenium liner.

**Conventions**

- $\eta=E_{eq}-E$ is positive for deposition. Temperature and ion concentration at the surface are fixed, so $\eta$ changes through the electrode potential $E$ alone.
- $z$ is the charge number of the ion, $e>0$ the elementary charge, and $x=ze\eta/k_BT$.
- Clusters form on equivalent, independent sites. A cluster has $N$ atoms, and $N=0$ is an empty site.
- $\Phi_N$ is the work of forming the cluster at $\eta=0$, with $\Phi_0=0$. It is independent of $\eta$. We write $\varphi_N=\Phi_N/k_BT$.
- Clusters grow and shrink by one atom at a time. A cluster that reaches size $M+1$, with $M\ge1$, counts as grown and does not return.

## Problem 1: rates of gain and loss

An atom joins a cluster of any size $N$ at the rate $a=\nu e^{\beta x}$, with $\nu$ independent of $N$ and $\eta$, and $0<\beta<1$. Find the work of formation at overpotential $\eta$, and the rate $d_{N+1}$ at which a cluster of size $N+1$ loses an atom.

**Solution.** Each deposited ion carries charge $ze$ through the overpotential, which lowers the work by $ze\eta$. Hence

$$W_N=\Phi_N-Nze\eta,\qquad \frac{W_N}{k_BT}=\varphi_N-Nx .$$

Detailed balance fixes the ratio of the two rates:

$$\frac{a}{d_{N+1}}=e^{-(W_{N+1}-W_N)/k_BT}=e^{\,x-(\varphi_{N+1}-\varphi_N)} .$$

Solving for the loss rate gives

$$d_{N+1}=\nu\,e^{\varphi_{N+1}-\varphi_N}\,e^{-(1-\beta)x}.$$

The overpotential therefore speeds up gain with the share $\beta$ and slows down loss with the share $1-\beta$.

## Problem 2: the steady rate

Let $Z_N$ be the number of sites per area that hold $N$ atoms. The number $Z_0$ of empty sites is held fixed, and $Z_{M+1}=0$. Find the steady rate $J$ per area.

**Solution.** In the steady state the same net flux passes every step:

$$J=aZ_N-d_{N+1}Z_{N+1},\qquad N=0,\dots,M .$$

Define the reference populations $C_N=Z_0e^{-W_N/k_BT}$. By Problem 1 they satisfy $aC_N=d_{N+1}C_{N+1}$. Dividing the flux by $aC_N$ gives

$$\frac{J}{aC_N}=\frac{Z_N}{C_N}-\frac{Z_{N+1}}{C_{N+1}} .$$

Summed over $N$ from 0 to $M$, the right side telescopes to $Z_0/C_0-0=1$. Therefore

$$J=\frac{\nu Z_0\,e^{\beta x}}{S(x)},\qquad S(x)=\sum_{N=0}^{M}e^{\varphi_N-Nx}.$$

Each term of $S$ acts like a resistance in series. The largest term belongs to the cluster with the largest work $W_N$. That cluster is the critical one, and its size is $N_c$.

## Problem 3: the slope

Differentiate $\ln J$ once and twice with respect to $\eta$. Can a stretch of the curve be exactly straight?

**Solution.** From Problem 2, $\ln J=\ln(\nu Z_0)+\beta x-\ln S$. Give each size the weight

$$p_N=\frac{e^{\varphi_N-Nx}}{S},\qquad \sum_N p_N=1,\qquad \langle N\rangle=\sum_N Np_N .$$

Since $dS/dx=-\sum_N N e^{\varphi_N-Nx}=-S\langle N\rangle$ and $dx/d\eta=ze/k_BT$,

$$\frac{d\ln J}{d\eta}=\frac{ze}{k_BT}\left(\langle N\rangle+\beta\right).$$

The mean size comes from the works of formation, and $\beta$ comes from the arrival rate. A second derivative gives

$$\frac{d^2\ln J}{d\eta^2}=-\left(\frac{ze}{k_BT}\right)^2\left(\langle N^2\rangle-\langle N\rangle^2\right).$$

The bracket is the variance of $N$. At least two sizes have positive weight, so the variance is positive. The curve bends downward everywhere, and no stretch of it is exactly straight.

## Problem 4: the chain of straight segments

Show that $\ln J$ nevertheless stays within a fixed distance of a chain of straight segments. Find the corners, and bound the difference between $\langle N\rangle$ and $N_c$.

**Solution.** A sum of $M+1$ positive terms is at least its largest term and at most $M+1$ times that term. With

$$L(x)=\beta x+\min_{0\le N\le M}\left(Nx-\varphi_N\right)$$

this means

$$L(x)-\ln(M+1)\;\le\;\ln\frac{J}{\nu Z_0}\;\le\;L(x).$$

$L$ is the lower envelope of straight lines. Where size $N_c$ gives the minimum, its slope is $N_c+\beta$ in $x$, or $(ze/k_BT)(N_c+\beta)$ in $\eta$. A lower envelope of lines is concave, so $N_c$ falls or stays the same as $\eta$ rises.

Two neighbouring segments, with sizes $N$ and $N+m$, meet where their works are equal:

$$ze\eta^*=\frac{\Phi_{N+m}-\Phi_N}{m}.$$

The step $m$ can exceed 1. A size whose $\Phi$ lies below the straight line joining the values of a smaller and a larger size has no segment.

For the slope, $p_N\le e^{-(W_{N_c}-W_N)/k_BT}$, because $S$ is at least its largest term. Hence

$$\left|\langle N\rangle-N_c\right|\le\sum_{N\ne N_c}|N-N_c|\,e^{-(W_{N_c}-W_N)/k_BT}.$$

The slope gives the integer closely when every other work lies several $k_BT$ below the critical one.

## Problem 5: how wide is a corner?

Near a corner, keep only the two terms of $S$ that belong to sizes $N$ and $N+m$. Over what range of $\eta$ does the weight of the larger size fall from 9/10 to 1/10?

**Solution.** With $x^*=ze\eta^*/k_BT$, the ratio of the larger size's term to the smaller size's term is $e^{-m(x-x^*)}$. The weight of the larger size is

$$p_{N+m}=\frac{1}{1+e^{m(x-x^*)}} .$$

It equals 9/10 at $m(x-x^*)=-\ln9$ and 1/10 at $m(x-x^*)=+\ln9$. The range is therefore

$$\Delta\eta=\frac{2\ln 9}{m}\,\frac{k_BT}{ze}.$$

At the corner itself both weights are 1/2, and the slope gives $N+m/2$ in place of a critical size.

## Problem 6: copper on a ruthenium liner, from works to slopes

A model bath deposits copper from Cu²⁺ on a ruthenium liner at 298 K. Both charges pass in one activated step, so $z=2$. The assumed transfer coefficient is $\beta$ = 0.4. The assumed works of formation for $N=1$ to 4 are 0.40, 0.56, 0.84 and 0.88 eV. Size 5 counts as grown, so $M=4$. Find the segments, and compare their slopes with the full expression.

**Solution.** $\Phi_2$ lies below the mean of $\Phi_1$ and $\Phi_3$, which is 0.62 eV, so size 2 has no segment. The corners follow from Problem 4:

- sizes 4 and 3 meet at 20 mV,
- sizes 3 and 1 meet at 110 mV,
- sizes 1 and 0 meet at 200 mV.

The table gives slopes in units of $ze/k_BT$, which is 77.9 V⁻¹ here. The last column is the bound from Problem 4.

| $\eta$ (mV) | $N_c$ | $N_c+\beta$ | $\langle N\rangle+\beta$ | bound on the difference |
|---|---|---|---|---|
| 80 | 3 | 3.40 | 3.38 | 0.037 |
| 110 | 1 and 3 | 1.40 and 3.40 | 2.40 | none: corner |
| 155 | 1 | 1.40 | 1.38 | 0.035 |
| 250 | 0 | 0.4 | 0.420 | 0.020 |

The second row shows a trap. At the corner the works satisfy $W_1=W_3$ and $W_0=W_4$, so the weights are symmetric about 2 and $\langle N\rangle=2$. Yet size 2 is not critical at any overpotential in this model. A single slope cannot reveal this, but slopes at neighbouring overpotentials do, because they change across the corner. By Problem 5 with $m=2$, the corner is about 28 mV wide.

The rate at this corner is smaller than the chain of segments gives, by a factor of 2.10. The bound of Problem 4 allows a factor of up to 5.

## Problem 7: copper on a ruthenium liner, from rates to sizes

For a second model bath of the same kind, at the same temperature and with $z=2$, the works and $\beta$ are unknown. These made-up readings are given:

| reading | $\eta$ (mV) | $J$ (cm⁻² s⁻¹) |
|---|---|---|
| 1 | 70 | 2 |
| 2 | 80 | 28 |
| 3 | 150 | 6 × 10⁶ |
| 4 | 160 | 1.8 × 10⁷ |

Readings 1 and 2 lie on one segment, and readings 3 and 4 on another. Find both critical sizes, $\beta$, and the work of enlarging the smaller critical cluster to the larger one at $\eta=0$.

**Solution.** On a segment, the slope in units of $ze/k_BT$ is

$$s=\frac{k_BT}{ze}\,\frac{\ln(J_2/J_1)}{\eta_2-\eta_1}=N_c+\beta .$$

The readings give $s$ = 3.39 for the first pair and $s$ = 1.41 for the second. Because $0<\beta<1$, the critical size is $s$ rounded down, and $\beta$ is the remainder:

- first pair: $N_c$ = 3, $\beta$ = 0.389,
- second pair: $N_c$ = 1, $\beta$ = 0.411.

The two remainders agree within 0.05, as one common $\beta$ requires. Their mean is 0.400. Rounding to the nearest integer would be wrong for $\beta>1/2$, since it would give $N_c+1$.

For the work, use $\ln(J/\nu Z_0)=(N_c+\beta)x-\varphi_{N_c}$ on each segment. Subtracting reading 2 from reading 3 removes $\nu Z_0$:

$$\varphi_3-\varphi_1=\ln\frac{J_3}{J_2}+(3+\beta)x_2-(1+\beta)x_3 .$$

With the mean $\beta$ this gives $\Phi_3-\Phi_1$ = 0.439 eV. The two lines cross at half this work per charge $ze$, that is at 110 mV. Size 2 does not enter, so the result holds whether or not size 2 has a segment between the readings.

The crossing also allows a check on the premise. By Problem 5, with sizes 1 and 3 alone, size 1 has a weight of 0.0095 at reading 2, and size 3 has a weight of 0.0019 at reading 3. Both are below 0.02, so these two sizes are well separated at the readings used.